# Why superlattice thermal conductivity can have a minimum versus period: a numerical check

```python
"""Cross-plane heat conduction in a mass superlattice can have a minimum versus period.

Result under test: miniband velocities fall at short period (coherent branch),
while layer and interface resistances add at long period (incoherent branch).
Model: cubic lattice, scalar displacements, equal springs, one bath per atom with
energy relaxation rate gamma and a temperature set by zero net energy exchange.
Reduced units: spring = light mass = spacing = k_B = 1.
s: in-plane stiffness 4-2cos(kx)-2cos(ky); N: atomic planes in one period.
W: matrix giving kinetic temperatures from bath temperatures.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_continuous_lyapunov


def inplane_points(n):
    """Midpoint sampling of the in-plane zone, reduced by symmetry."""
    angle = (np.arange(n) + 0.5) * np.pi / n
    stiffness, weight = [], []
    for i in range(n):
        for j in range(i, n):
            stiffness.append(4 - 2*np.cos(angle[i]) - 2*np.cos(angle[j]))
            weight.append((1 if i == j else 2) / n**2)
    return np.array(stiffness), np.array(weight)


def hopping(masses):
    n = len(masses)
    hop = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        hop[i, j] += 1 / np.sqrt(masses[i] * masses[j])
    return hop


def dynamical(masses, hop, k, stiffness):
    """Stack of dynamical matrices, one for each in-plane stiffness."""
    onsite = (stiffness[:, None] + 2) / masses[None, :]
    matrix = onsite[:, :, None] * np.eye(len(masses))[None, :, :]
    return matrix - np.exp(1j*k)*hop - np.exp(-1j*k)*hop.T


def conductivity(masses, gamma, points, half_ring=64):
    """Small-Q conductivity of the infinite stack with self-consistent baths."""
    masses = np.asarray(masses, float)
    stiffness, weight = points
    n = len(masses)
    hop = hopping(masses)
    Q = 0.05 * min(gamma, 2 / n)
    nk = int(np.ceil(half_ring / n))
    W = np.zeros((n, n), complex)
    # k and -k contribute equally, so half of the zone is enough
    for k in (np.arange(nk) + 0.5) * np.pi / (n * nk):
        wa, ea = np.linalg.eigh(dynamical(masses, hop, k + Q/2, stiffness))
        wb, eb = np.linalg.eigh(dynamical(masses, hop, k - Q/2, stiffness))
        for p in range(len(stiffness)):
            total = 2 * gamma**2 * (wa[p][:, None] + wb[p][None, :])
            f = total / (total + (wa[p][:, None] - wb[p][None, :])**2)
            pair = ea[p][:, :, None] * eb[p].conj()[:, None, :]
            left = (pair * f).reshape(n, n*n)
            W += weight[p] / nk * (left @ pair.reshape(n, n*n).conj().T)
    W = (W + W.conj().T) / 2
    return gamma * np.linalg.eigvalsh(np.eye(n) - W)[0] / Q**2


def miniband_v2(masses, points, half_ring=200):
    """Mean square miniband velocity from derivatives of the eigenvalues."""
    masses = np.asarray(masses, float)
    stiffness, weight = points
    hop = hopping(masses)
    n = len(masses)
    nk = int(np.ceil(half_ring / n))
    mean = 0.0
    for k in (np.arange(nk) + 0.5) * np.pi / (n * nk):
        w2, e = np.linalg.eigh(dynamical(masses, hop, k, stiffness))
        slope = -1j*np.exp(1j*k)*hop + 1j*np.exp(-1j*k)*hop.T
        dw2 = np.sum(e.conj() * (slope @ e), axis=1).real
        mean += np.sum(weight * np.mean(dw2**2 / (4*w2), axis=1)) / nk
    return mean


def bulk_v2(mass, points):
    """Mean square velocity of a uniform crystal from its dispersion."""
    k = (np.arange(800) + 0.5) * np.pi / 800
    s, weight = points
    v2 = np.sin(k)**2 / (mass * (s[:, None] + 2 - 2*np.cos(k)))
    return np.sum(weight * v2.mean(axis=1))


def finite_chain_conductivity(cell, cells, gamma, s):
    """Heat flux over gradient in a finite chain, from Lyapunov equations."""
    m = np.tile(np.asarray(cell, float), cells)
    n = len(m)
    force = (s + 2)*np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    drift = np.block([[np.zeros((n, n)), np.eye(n)],
                      [-force / m[:, None], -gamma*np.eye(n)]])
    mid = n // 2
    W, flux = np.zeros((n, n)), np.zeros(n)
    for source in range(n):
        noise = np.zeros((2*n, 2*n))
        noise[n+source, n+source] = 2*gamma / m[source]
        cov = solve_continuous_lyapunov(drift, -noise)
        W[:, source] = m * np.diag(cov)[n:]
        flux[source] = cov[mid, n + mid + 1]
    system, rhs = np.eye(n) - W, np.zeros(n)
    system[0], system[-1] = np.eye(n)[0], np.eye(n)[-1]
    rhs[0] = 1.0
    T = np.linalg.solve(system, rhs)
    period = len(cell)
    first = mid - period // 2
    return (flux @ T) * period / (T[first] - T[first + period])


# Rough round inputs in the silicon/germanium regime
light_u, heavy_u = 28.0, 73.0
spacing = 0.28e-9
top_frequency = 15e12
temperature = 300.0
lifetimes_ps = (0.1, 0.5, 1.0)
ratio = heavy_u / light_u
omega0 = 2*np.pi*top_frequency / np.sqrt(12)
kappa_unit = 3 * const.k * omega0 / spacing
resistance_unit = spacing / kappa_unit
gammas = [1 / (t*1e-12*omega0) for t in lifetimes_ps]
g_short, g_main, g_long = gammas
points = inplane_points(7)


def stack(n):
    return [1.0]*(n//2) + [ratio]*(n//2)


# Bloch result against the directly computed flux of a finite chain
one_s = (np.array([1.0]), np.array([1.0]))
direct = finite_chain_conductivity(stack(4), 10, 0.3, 1.0)
bloch = conductivity(stack(4), 0.3, one_s)
assert abs(bloch/direct - 1) < 0.01, (bloch, direct)

# Folding a uniform crystal must not change its conductivity
folded = conductivity([1.0]*4, g_main, points)
unfolded = bulk_v2(1.0, points) / g_main
assert abs(folded/unfolded - 1) < 0.015, (folded, unfolded)

# Weak damping must give the miniband velocity formula
weak = 0.004
v2_four = miniband_v2(stack(4), points)
coherent_ratio = conductivity(stack(4), weak, points, 200) * weak / v2_four
assert abs(coherent_ratio - 1) < 0.03, coherent_ratio

# Conductivity against period for three lifetimes
periods = [2, 4, 6, 8, 10, 12, 16, 24, 32, 48]
curves = [{n: conductivity(stack(n), g, points) for n in periods}
          for g in gammas]
short, main, long = curves
main[64] = conductivity(stack(64), g_main, points)
n_min = [min(c, key=c.get) for c in curves]
depth = [c[2] / min(c.values()) for c in curves]
assert 2 < n_min[1] < 64
assert min(main.values()) < 0.85*main[2], main
assert main[64] > 1.2*min(main.values()), main
assert depth[0] < depth[1] and depth[0] < depth[2], depth
assert n_min[2] >= n_min[0], n_min

# Velocity loss on the coherent branch
v2 = {n: miniband_v2(stack(n), points) for n in (2, 4, 8, 16)}
assert v2[8] < 0.85*v2[2], v2

# Series resistance on the incoherent branch
v2_light, v2_heavy = bulk_v2(1.0, points), bulk_v2(ratio, points)


def layer_resistivity(g):
    return 0.5 * g * (1/v2_light + 1/v2_heavy)


slope = (48/short[48] - 32/short[32]) / 16
slope_ratio = slope / layer_resistivity(g_short)
assert abs(slope_ratio - 1) < 0.05, slope_ratio
R = {n: (n/main[n] - n*layer_resistivity(g_main))/2 for n in (2, 8, 48, 64)}
assert R[64] > 0 and abs(R[48]/R[64] - 1) < 0.10, R
assert R[2] < 0.5*R[64], R

# Shuffled thicknesses with unchanged composition and interface count
rng = np.random.default_rng(7)
shuffled = []
for trial in range(3):
    a = rng.permutation([1, 2, 3]*3)
    b = rng.permutation([1, 2, 3]*3)
    masses = []
    for i, j in zip(a, b):
        masses += [1.0]*int(i) + [ratio]*int(j)
    shuffled.append(masses)
mix_main = np.mean([conductivity(x, g_main, points) for x in shuffled])
mix_long = np.mean([conductivity(x, g_long, points) for x in shuffled])
thick = [1.0]*12 + [ratio]*20 + [1.0]*20 + [ratio]*12
mix_thick = conductivity(thick, g_main, points)
assert mix_main < main[4], (mix_main, main[4])
assert mix_long < 0.95*long[4], (mix_long, long[4])
assert abs(mix_thick/main[32] - 1) < 0.08, (mix_thick, main[32])

# In-plane sampling error
fine = conductivity(stack(8), g_main, inplane_points(11))
sampling = main[8]/fine - 1
assert abs(sampling) < 0.05, sampling

# Mass-disorder rate: golden rule against time evolution of a random chain
sites, samples, dt, eps, s_test = 300, 400, 0.2, 0.05, 2.0
k_test = np.pi/2
w_test = np.sqrt(s_test + 2 - 2*np.cos(k_test))
v_test = np.sin(k_test) / w_test
born = np.pi/2 * eps**2 * w_test**2 / (np.pi*v_test)
mass = 1 + eps*rng.choice([-1.0, 1.0], size=(samples, sites))
wave = np.exp(1j*k_test*np.arange(sites))
x = np.tile(wave, (samples, 1))


def acceleration(u):
    return (np.roll(u, 1, 1) + np.roll(u, -1, 1) - (s_test+2)*u) / mass


v = -1j*w_test*x + 0.5*dt*acceleration(x)
amplitude = {}
for step in range(1, 601):
    x = x + dt*v
    v = v + dt*acceleration(x)
    if step in (100, 600):
        amplitude[step] = abs(np.mean(wave.conj()*(x + 1j*v/w_test))/2)
decay = 2*np.log(amplitude[100]/amplitude[600]) / (500*dt)
assert abs(decay/born - 1) < 0.12, (decay, born)

# Sizes of neglected effects, from all modes of a uniform crystal
angle = (np.arange(24) + 0.5)*np.pi/24
kx, ky, kz = np.meshgrid(angle, angle, angle, indexing="ij")
w2 = 2*(3 - np.cos(kx) - np.cos(ky) - np.cos(kz))
vz2 = np.sin(kz)**2 / w2
y = const.hbar*omega0*np.sqrt(w2) / (const.k*temperature)
heat = (y/2/np.sinh(y/2))**2
quantum_factor = np.sum(heat*vz2) / np.sum(vz2)
lifetime_factor = np.sum(vz2*w2.mean()/w2) / np.sum(vz2)
mean_mass = (1 + ratio)/2
dos, edges = np.histogram(np.sqrt(w2/mean_mass), bins=30, density=True)
centre, width = (edges[1:] + edges[:-1])/2, np.diff(edges)
mean_w2_dos = np.sum(dos**2 * centre**2 * width)
# Second order in the mass change, which is too large here for a valid rate:
# repeated scattering from one atom raises the needed fraction to about 7-19 %
full_rate = np.pi/2 * ((ratio - 1)/mean_mass)**2 * mean_w2_dos
swap = (1 - np.sqrt(1 - 4*g_main/full_rate)) / 2
assert 0 < swap < 0.5

U = kappa_unit
print(f"light, heavy mass: {light_u:.0f}, {heavy_u:.0f} u; ratio {ratio:.3f}")
print(f"plane spacing: {spacing*1e9:.2f} nm")
print(f"top light-crystal frequency: {top_frequency/1e12:.0f} THz")
print(f"frequency unit sqrt(K/m): {omega0/1e12:.2f} rad/ps")
print(f"light sound speed: {spacing*omega0/1e3:.2f} km/s")
print(f"conductivity unit 3 kB w0/a: {U:.3f} W/(m K)")
print("gamma/w0 for 0.1, 0.5, 1 ps:", *[f"{g:.4f}" for g in gammas])
rms = np.sqrt(v2_light)*spacing*omega0
print(f"light rms cross-plane speed: {rms/1e3:.3f} km/s")
print(f"light rms free path, 0.5 ps: {rms*0.5e-12*1e9:.2f} nm")
print(f"longest light free path, 0.5 ps: {spacing/g_main*1e9:.2f} nm")
print(f"bulk light, 0.5 ps: {U*v2_light/g_main:.3f} W/(m K)")
print(f"bulk heavy, 0.5 ps: {U*v2_heavy/g_main:.3f} W/(m K)")
print("N, period (nm), kappa in W/(m K) at 0.1, 0.5, 1 ps")
for n in periods:
    values = " ".join(f"{U*c[n]:.4f}" for c in curves)
    print(f"{n:2d} {n*spacing*1e9:6.2f} {values}")
print(f"64 {64*spacing*1e9:6.2f} (0.5 ps only) {U*main[64]:.4f}")
print("N at lowest sampled kappa, 0.1/0.5/1 ps:", *n_min)
print("kappa(N=2)/lowest, 0.1/0.5/1 ps:", *[f"{d:.3f}" for d in depth])
for n in v2:
    print(f"N={n}: miniband <v^2>/(a w0)^2 = {v2[n]:.5f},"
          f" coherent kappa {U*v2[n]/g_main:.4f} W/(m K)")
for n in R:
    print(f"N={n}: apparent R per interface"
          f" {R[n]*resistance_unit*1e9:.3f} m^2 K/GW")
print(f"finite chain, Bloch (reduced): {direct:.5f}, {bloch:.5f}")
print(f"folded/unfolded uniform crystal: {folded/unfolded:.4f}")
print(f"weak-damping kappa/miniband formula: {coherent_ratio:.4f}")
print(f"series slope/bulk resistivity, 0.1 ps: {slope_ratio:.4f}")
print(f"shuffled/periodic, mean N=4, 0.5 ps: {mix_main/main[4]:.3f}")
print(f"shuffled/periodic, mean N=4, 1 ps: {mix_long/long[4]:.3f}")
print(f"uneven/periodic, mean N=32, 0.5 ps: {mix_thick/main[32]:.3f}")
print(f"in-plane sampling error at N=8: {100*sampling:.2f} %")
print(f"disorder rate, simulated/golden rule: {decay/born:.3f}")
print(f"quantum/classical bulk kappa, 300 K: {quantum_factor:.3f}")
print(f"bulk kappa factor, rate ~ w^2: {lifetime_factor:.3f}")
print(f"swaps for golden-rule rate = gamma (rule not valid here): {100*swap:.2f} %")
print("checks complete")
```

Printed output:

```
light, heavy mass: 28, 73 u; ratio 2.607
plane spacing: 0.28 nm
top light-crystal frequency: 15 THz
frequency unit sqrt(K/m): 27.21 rad/ps
light sound speed: 7.62 km/s
conductivity unit 3 kB w0/a: 4.025 W/(m K)
gamma/w0 for 0.1, 0.5, 1 ps: 0.3676 0.0735 0.0368
light rms cross-plane speed: 2.467 km/s
light rms free path, 0.5 ps: 1.23 nm
longest light free path, 0.5 ps: 3.81 nm
bulk light, 0.5 ps: 5.740 W/(m K)
bulk heavy, 0.5 ps: 2.202 W/(m K)
N, period (nm), kappa in W/(m K) at 0.1, 0.5, 1 ps
 2   0.56 0.2163 0.7253 1.4239
 4   1.12 0.2488 0.3270 0.5497
 6   1.68 0.3057 0.3510 0.5178
 8   2.24 0.3485 0.3905 0.5308
10   2.80 0.3819 0.4321 0.5413
12   3.36 0.4085 0.4788 0.5746
16   4.48 0.4481 0.5692 0.6549
24   6.72 0.4970 0.7329 0.8014
32   8.96 0.5258 0.8796 0.9416
48  13.44 0.5581 1.1315 1.2038
64  17.92 (0.5 ps only) 1.3380
N at lowest sampled kappa, 0.1/0.5/1 ps: 2 4 6
kappa(N=2)/lowest, 0.1/0.5/1 ps: 1.000 2.218 2.750
N=2: miniband <v^2>/(a w0)^2 = 0.01292, coherent kappa 0.7076 W/(m K)
N=4: miniband <v^2>/(a w0)^2 = 0.00469, coherent kappa 0.2568 W/(m K)
N=8: miniband <v^2>/(a w0)^2 = 0.00381, coherent kappa 0.2086 W/(m K)
N=16: miniband <v^2>/(a w0)^2 = 0.00352, coherent kappa 0.1927 W/(m K)
N=2: apparent R per interface 0.298 m^2 K/GW
N=8: apparent R per interface 2.516 m^2 K/GW
N=48: apparent R per interface 3.828 m^2 K/GW
N=64: apparent R per interface 3.882 m^2 K/GW
finite chain, Bloch (reduced): 0.15819, 0.15815
folded/unfolded uniform crystal: 0.9995
weak-damping kappa/miniband formula: 1.0006
series slope/bulk resistivity, 0.1 ps: 1.0000
shuffled/periodic, mean N=4, 0.5 ps: 0.837
shuffled/periodic, mean N=4, 1 ps: 0.480
uneven/periodic, mean N=32, 0.5 ps: 1.006
in-plane sampling error at N=8: -0.28 %
disorder rate, simulated/golden rule: 1.033
quantum/classical bulk kappa, 300 K: 0.834
bulk kappa factor, rate ~ w^2: 2.406
swaps for golden-rule rate = gamma (rule not valid here): 2.38 %
checks complete
```
